\section*{Complex-energy lifetimes of an inversion layer behind a thin oxide}

\section{A box with one leaky wall}

A particle of mass $m$ moves in $0<z<a$. The wall at $z=a$ is impenetrable. At $z=0$ stands a thin barrier $(\hbar^2g/m)\,\delta(z)$, and the region $z<0$ is empty. Nothing arrives from outside, so the wave there can travel only to the left:
\[
\psi=\sin k(a-z)\ (z>0),\qquad \psi=\sin(ka)\,e^{-ikz}\ (z<0).
\]
Integrating the Schr\"odinger equation across the barrier gives $\psi'(0^+)-\psi'(0^-)=2g\,\psi(0)$. Here $\psi'(0^+)=-k\cos ka$ and $\psi'(0^-)=-ik\sin ka$, hence
\begin{equation}
D(k)=k\cos ka+(2g-ik)\sin ka=0 .
\end{equation}
The term $-ik$ makes the equation complex, and so are its roots.

For a strong barrier we start at the closed-box value $k_0=n\pi/a$ and take one Newton step. Since $\sin k_0a=0$,
\[
D(k_0)=(-1)^nk_0,\qquad D'(k_0)=(-1)^n(1+2ga-ik_0a),
\]
\[
k_1=k_0-\frac{k_0}{1+2ga-ik_0a},\qquad
\operatorname{Im}k_1=-\frac{k_0^2a}{(1+2ga)^2+(k_0a)^2}\simeq-\frac{k_0^2}{4g^2a}.
\]
The error of the step is of order $g^{-3}$, so this leading imaginary part is reliable. We write the complex energy as $E-i\Gamma/2=\hbar^2k^2/2m$. Then $|\psi|^2$ decays in time as $e^{-\Gamma t/\hbar}$, the lifetime is $\tau=\hbar/\Gamma$, and
\begin{equation}
\frac{\Gamma}{\hbar}=-\frac{2\hbar}{m}\,k_0\operatorname{Im}k_1=\frac{\hbar k_0^3}{2mg^2a}.
\end{equation}

Now the semiclassical count. The particle hits the barrier $f=v/2a=\hbar k_0/2ma$ times per second. For a wave $e^{-ikz}+re^{ikz}$ coming from the right and $te^{-ikz}$ leaving, continuity gives $1+r=t$, and the jump condition gives $ik(-1+r+t)=2gt$. Thus $t=ik/(ik-g)$ and $|t|^2=k^2/(k^2+g^2)\simeq k^2/g^2$. The product $f|t|^2$ equals the rate above.

Because $\operatorname{Im}k<0$, the outside wave grows with distance. What is found at distance $|z|$ left the box a time $|z|/v$ earlier, when the box was fuller by $e^{\Gamma|z|/\hbar v}$. The growth is the record of the decay.

\section{Well, oxide and gate}

The same procedure serves an n-channel silicon transistor. One electron moves along $z$ in three regions:
\[
V=\begin{cases}Fz & z>0\ \text{(silicon)}\\ \phi+F_{ox}z & -d<z<0\ \text{(oxide)}\\ -F_{ox}d & z<-d\ \text{(gate)}.\end{cases}
\]
The slopes $F$ and $F_{ox}$ are forces, that is, the electron charge times the field. The effective mass is $m_s$ in silicon and gate and $m_{ox}$ in the oxide; $\psi$ and $\psi'/m$ are continuous. This is a one-band, mean-field model without scattering.

\textbf{Well.} With $L^3=\hbar^2/(2m_sF)$ the decaying solution is $A(z)=\mathrm{Ai}\big((z-E/F)/L\big)$.

\textbf{Oxide.} Two solutions $u,v$ are $\mathrm{Ai}$ and $\mathrm{Bi}$ of $\big(z+(\phi-E)/F_{ox}\big)/L_{ox}$, with $L_{ox}^3=\hbar^2/(2m_{ox}F_{ox})$.

\textbf{Gate.} The outgoing wave is $e^{-ikz}$ with $\hbar k=\sqrt{2m_s(E+F_{ox}d)}$, on the branch $\operatorname{Re}k>0$, $\operatorname{Im}k<0$.

In these three formulas $E$ stands for the full complex energy. At $z=-d$ the oxide wave $\alpha u+\beta v$ must satisfy $\psi'=q\psi$ with $q=-ikm_{ox}/m_s$. This holds for
\[
\alpha=v'(-d)-q\,v(-d),\qquad \beta=-\big[u'(-d)-q\,u(-d)\big].
\]
Matching to the well at $z=0$ leaves one equation for one complex unknown:
\begin{equation}
D(E)=\frac{\alpha u'(0)+\beta v'(0)}{m_{ox}}A(0)-\big[\alpha u(0)+\beta v(0)\big]\frac{A'(0)}{m_s}=0 .
\end{equation}

The algorithm is then as follows.
\begin{enumerate}
\item Take the hard-wall level $E_h$, for which $A(0)=0$.
\item Lower it. With $\kappa=\sqrt{2m_{ox}(V-E)}/\hbar$ and $\kappa_0=\kappa(0)$, an opaque oxide imposes $\psi'(0^+)=(m_s\kappa_0/m_{ox})\psi(0)$. Extrapolated linearly, $\psi$ vanishes at $z=-\ell$ with $\ell=m_{ox}/(m_s\kappa_0)$. The wall is in effect moved back by $\ell$, which gives the start $E_h-F\ell$. The secant rule needs a second starting energy; take one $1$~meV lower.
\item Iterate the secant rule in complex arithmetic,
\[
E_{j+1}=E_j-D(E_j)\frac{E_j-E_{j-1}}{D(E_j)-D(E_{j-1})}.
\]
\item Stop when the step is small compared with $\Gamma$, not merely with $E$.
\end{enumerate}
For the root search, the last point calls for extended precision; the flux formula of the next section, evaluated at the real level energy, gives such widths in ordinary double precision. A lifetime of $9.5$~s, met below, means $\Gamma\approx7\times10^{-17}$~eV beside a level energy near $0.15$~eV.

\section{The width as flux over norm}

Multiply the Schr\"odinger equation by $\psi^*$ and subtract the complex conjugate of the result. The potential cancels, and the complex energy leaves
\[
-\frac{\hbar^2}{2}\frac{d}{dz}\left[\frac{\psi^*\psi'-\psi\psi^{*\prime}}{m}\right]=-i\Gamma|\psi|^2 .
\]
Integrate from $-d$ to $\infty$. The bracket vanishes deep in the silicon; at $-d$, $\psi'=-ik\psi$ makes it $-2i\operatorname{Re}k\,|\psi(-d)|^2/m_s$. Therefore
\begin{equation}
\frac{\Gamma}{\hbar}=\frac{\hbar\operatorname{Re}k}{m_s}\,\frac{|\psi(-d)|^2}{\int_{-d}^{\infty}|\psi|^2dz}.
\end{equation}
No approximation has been made within the model: the decay rate is the escaping flux divided by the probability still inside.

\section{Why the semiclassical product works}

Now let the barrier be opaque, $e^{-2S}\ll1$ with $S=\int_{-d}^0\kappa\,dz$. From here on $E$ is the real part of the energy. Define the speeds
\[
v_s=\sqrt{\frac{2E}{m_s}},\quad v_g=\sqrt{\frac{2(E+F_{ox}d)}{m_s}},\quad w=\frac{\hbar\kappa}{m_{ox}},
\]
with $w_0$ and $w_d$ the values of $w$ at $z=0$ and $z=-d$.

\textbf{Exit.} At leading semiclassical order the wave reaching the gate face has amplitude $B=\psi(0)\sqrt{\kappa_0/\kappa_d}\,e^{-S}$. A reflected part $R$ decays back into the oxide. Continuity of $\psi'/m$ reads $w_d(B-R)=-iv_g(B+R)$. Substituting $R=\psi(-d)-B$ gives
\[
\psi(-d)=\frac{2w_d}{w_d-iv_g}B .
\]
The flux $v_g|\psi(-d)|^2$ contains $w_d\kappa_0/\kappa_d=w_0$, so it becomes
\begin{equation}
J=|\psi(0)|^2\,w_0\,T_{exit}\,e^{-2S},\qquad T_{exit}=\frac{4v_gw_d}{v_g^2+w_d^2}.
\end{equation}

\textbf{Density at the wall.} Multiply the well equation by $\psi'$, with $\psi$ real, and integrate over $z>0$. The kinetic term gives $\hbar^2\psi'(0)^2/4m_s$. The potential term, by parts and with $V(0^+)=0$, gives $\tfrac12E\psi(0)^2-\tfrac12\int V'\psi^2dz$. Their sum is zero. Since $\hbar\psi'(0^+)/m_s=w_0\psi(0)$,
\begin{equation}
\frac{m_s}{2}\,(v_s^2+w_0^2)\,\psi(0)^2=\int_0^\infty V'\psi^2dz=\langle V'\rangle
\end{equation}
for a state normalized in the well. This is a balance of forces: the wall pushes back as hard as the field pushes in. Inserted in the flux, it yields
\begin{equation}
\frac1\tau=\frac{2\langle V'\rangle}{m_s}\,\frac{w_0}{v_s^2+w_0^2}\,T_{exit}\,e^{-2S}. \label{force}
\end{equation}

\textbf{The product.} In a linear well the electron leaves the wall with speed $v_s$ and decelerates at $F/m_s$. It returns after $2m_sv_s/F$, so $f=F/(2m_sv_s)$. For the transmission, let a wave of amplitude $I$ strike the oxide with speed $v_s$. With $\psi(0)=I+R'$, matching gives $-iv_s(I-R')=w_0\psi(0)$, hence $|\psi(0)|^2=4v_s^2|I|^2/(v_s^2+w_0^2)$. Dividing $J$ by the incident flux $v_s|I|^2$ gives
\begin{equation}
T=T_{entry}T_{exit}e^{-2S},\qquad T_{entry}=\frac{4v_sw_0}{v_s^2+w_0^2}.
\end{equation}
The speed $v_s$ in the denominator of $f$ cancels the one in the numerator of $T_{entry}$, and $fT$ coincides with Eq.~(\ref{force}) for $\langle V'\rangle=F$. For a linear well the semiclassical picture of a bouncing particle therefore costs nothing, even in the ground state, provided that $E$ is the true level energy and both interface factors are kept.

\section{Numbers for a 1.5 nm oxide}

Take $5\times10^{12}$~cm$^{-2}$ inversion electrons and $3\times10^{12}$~cm$^{-2}$ depletion charges. The oxide field follows from their sum, $3.71$~MV/cm. The well field follows from the depletion charge plus half the inversion charge, $0.851$~MV/cm, a choice justified in the next section. Further, $\phi=3.1$~eV, $m_s=0.916\,m_0$ and $m_{ox}=0.5\,m_0$.

The hard-wall level is $0.1567$~eV. The complex root is $E=0.1493$~eV with $\Gamma=3.888\times10^{-10}$~eV, so $\tau=1.693~\mu$s.

For the product, the speed ratios need only energies and masses, and the drop across the oxide is $0.557$~eV:
\[
\frac{v_s}{w_0}=\sqrt{\frac{0.1493/0.916}{2.951/0.5}}=0.166,\qquad
\frac{v_g}{w_d}=\sqrt{\frac{0.706/0.916}{2.394/0.5}}=0.401 .
\]
With $4r/(1+r^2)$ these give $T_{entry}=0.647$ and $T_{exit}=1.382$. An exit factor above one is no contradiction: it multiplies $e^{-2S}$ and is not itself a probability. With $2S=17.758$,
\[
\frac1\tau=3.411\times10^{13}\times0.647\times1.382\times1.940\times10^{-8}\ \mathrm{s^{-1}}=5.92\times10^5\ \mathrm{s^{-1}},
\]
or $\tau=1.690~\mu$s, which is $0.16\,\%$ below the complex-energy value. Using the hard-wall energy instead gives $1.641~\mu$s, $3.1\,\%$ below it. Most of this comes from the exponent: $-d(2S)/dE=\int\kappa\,dz/(V-E)\approx8.88/2.67=3.3$ per eV, and the level is $7.4$~meV too high, which makes $2.5\,\%$.

At fixed fields the thickness dependence is:
\begin{center}
\begin{tabular}{cccc}
$d$ (nm) & root (s) & $1/(fT)$ (s) & $1/(fe^{-2S})$ (s)\\
1.0 & $6.467\times10^{-9}$ & $6.458\times10^{-9}$ & $4.99\times10^{-9}$\\
1.5 & $1.693\times10^{-6}$ & $1.690\times10^{-6}$ & $1.51\times10^{-6}$\\
2.0 & $3.703\times10^{-4}$ & $3.697\times10^{-4}$ & $3.68\times10^{-4}$\\
3.0 & $9.519$ & $9.502$ & $10.95$
\end{tabular}
\end{center}
In this range the bare exponential is too short for the thin oxides and too long for the thick one. As $d$ grows at fixed field, the electron enters the gate faster and $w_d$ falls; $v_g/w_d$ rises and $T_{exit}$ with it, until the ratio reaches one near $5$~nm, where $T_{exit}=2$; beyond that $T_{exit}$ falls again. Near $2$~nm the product $T_{entry}T_{exit}$ passes through one, so the close agreement there is accidental.

The next two subbands at $1.5$~nm have lifetimes of $1.07$ and $0.73~\mu$s, although their attempt frequencies fall to $2.55$ and $2.19\times10^{13}$~Hz. By the cancellation of $v_s$, the combination $fT_{entry}$ hardly changes while $v_s\ll w_0$. The lower remaining barrier and the larger exit factor shorten the lifetime.

The root was tested against a finite-difference Hamiltonian with a discrete outgoing condition. Meshes of $0.02$ and $0.01$~nm give $\Gamma=3.9140$ and $3.8946$ in units of $10^{-10}$~eV. For an error quadratic in the mesh, the extrapolated value is $(4\times3.8946-3.9140)/3=3.8881$, the width found from $D(E)=0$.

\section{Two further cases}

\textbf{Flat oxide barrier.} For $F_{ox}=0$ the semiclassical wave in the oxide is a plain exponential, and $T_{exit}$ and $S$ carry no slope error. What the product still omits is the norm inside the oxide, $\psi(0)^2\int_{-\infty}^0e^{2\kappa_0z}dz=\psi(0)^2/2\kappa_0$. The rate should thus be reduced by $1/(1+\psi(0)^2/2\kappa_0)$. The predicted factor is $0.99877$, and the complex root gives the same. In the sloped $1.5$~nm oxide, penetration contributes about $0.12\,\%$ to the total discrepancy of $0.16\,\%$; the small rest belongs to the semiclassical treatment of the slope.

\textbf{Curved well.} Inversion electrons screen the field. Let $P(z)$ be the fraction of them between the interface and $z$, all in the lowest subband. The force is $F_{dep}+F_{inv}(1-P)$, where the two constants are the contributions of the full sheet charges. Its mean is
\[
\langle V'\rangle=F_{dep}+F_{inv}\int_0^\infty(1-P)\frac{dP}{dz}dz=F_{dep}+\tfrac12F_{inv},
\]
whatever the shape of the density. This is the well field used above. Curvature then enters Eq.~(\ref{force}) through $E$ alone. In a self-consistent Hartree well, with the oxide field unchanged, the level rises from $0.149$ to $0.170$~eV and the rate grows by a factor $1.0864$; Eq.~(\ref{force}) predicts $1.0865$. Replacing the mean-force prefactor by the classical attempt frequency of the curved well gives $1.034$, almost $5\,\%$ lower than the computed factor. (These factors take all the charge to lie in the silicon; counting the part that penetrates the oxide lowers them by up to about $0.001$.) Here the bouncing picture does cost something.

\section{Where the description ends}

The product needs $e^{-2S}\ll1$ and a level well below the barrier top at both faces. At the present oxide field, $\phi-F_{ox}d$ comes down to $E$ near $d=2.95/0.371\approx8$~nm. There $\kappa_d\to0$ and the factors above fail, while the root of $D(E)$ remains defined.

A complex energy describes exponential decay, and that can be examined without it. For a leaky barrier of $1.0$~eV and $0.4$~nm, a closed-well state was evolved with an ordinary Hermitian Hamiltonian in a long box. Between $100$ and $400$~fs its survival probability gives a lifetime of $203.0$~fs; the complex root gives $202.3$~fs.

For real gate oxides the parameters above are rough but typical, and the oxide field is about a third of a rough breakdown field of $10$~MV/cm. If all inversion electrons sat in the lowest subband, the leakage would be $eN_{inv}/\tau=0.47$~A/cm$^2$. Measured currents through $1.5$~nm of SiO$_2$ near $1$~V are, roughly, of order one to ten A/cm$^2$. Among the effects estimated here, the mass, thickness and barrier shape of the oxide and the occupation of the light-mass levels matter most. A $10\,\%$ larger oxide mass lengthens $\tau$ by a factor $2.2$, and $0.1$~nm more oxide by a factor $3.0$. Reading $0.5\,m_0$ as the band-edge mass of a two-band oxide with a $9$~eV gap shortens $\tau$ about eighteenfold through the exponent; the one-band mass is thus a fitted quantity. Lowering the whole barrier by the mid-oxide image energy, $0.10$~eV with static permittivities, multiplies $\tau$ by $0.69$. This is a cautious estimate: the classical image energy grows towards both faces, and its full profile shortens $\tau$ about fourfold through the exponent, and by more than a factor of ten with the smaller optical permittivity of the oxide. Close to the faces, however, the classical image formula itself is unreliable. In-plane motion with energy $k_BT$ at $300$~K multiplies $\tau$ by $0.94$ ($0.93$ when averaged over the Fermi distribution of the subband), because the in-plane mass is $0.19\,m_0$ in silicon but $0.5\,m_0$ in the oxide: at the same in-plane wave number less energy is tied up in the oxide, and the barrier is in effect lower. With the hard-wall levels of the linear well, some $88\,\%$ of the electrons occupy the lowest subband at that temperature; screening brings the levels closer together and lowers this share to about $80\,\%$. Penetration into the oxide, which lowers the light-mass levels most, reduces it further to about $70\,\%$. The remainder is not a small correction. In the self-consistent well the lowest light-mass level ($0.19\,m_0$ along $z$, taken also in the gate) lives about $0.24~\mu$s against $1.5~\mu$s for the lowest subband. The light-mass levels, with some $30\,\%$ of the electrons, then carry about $1.0$ of a total $1.4$~A/cm$^2$, or $0.7$ of $1.1$ if the gate mass is $0.916\,m_0$. This estimate ignores the large in-plane wave vector of those valleys, whose fate at the interface lies outside the one-band model. Gate depletion, roughness, defects and phonon-assisted tunnelling are left out. Against these uncertainties, the $0.16\,\%$ difference between root and product measures the quality of a formula, not the accuracy of a predicted leakage current. The remaining figures are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
inversion, depletion density: 5.0e+12, 3.0e+12 cm^-2
relative permittivity Si, oxide: 11.7, 3.9
barrier 3.1 eV; masses well/gate 0.916, oxide 0.5 m0
well field 0.8506 MV/cm, oxide field 3.7118 MV/cm
main oxide thickness 1.5 nm, voltage drop 0.5568 V
hard-wall ground energy: 0.15669 eV
pole energy: 0.14926 eV, width Gamma: 3.8881e-10 eV
pole lifetime: 1.6929e-06 s = 1.6929 us
attempt frequency: 3.4111e+13 Hz, period 29.316 fs
entry factor 0.6468, exit factor 1.3824
2S = 17.7580, exp(-2S) = 1.9399e-08
product lifetime: 1.6902e-06 s
product at hard-wall energy: 1.6411e-06 s
penetration correction: 1.230e-03
d (nm) | lifetime (s): pole, product, bare exponential | product/pole
1.0 | 6.4669e-09 6.4577e-09 4.9944e-09 | 0.99858
1.5 | 1.6929e-06 1.6902e-06 1.5112e-06 | 0.99842
2.0 | 3.7034e-04 3.6971e-04 3.6795e-04 | 0.99829
2.5 | 6.6223e-02 6.6105e-02 7.1442e-02 | 0.99822
3.0 | 9.5193e+00 9.5023e+00 1.0950e+01 | 0.99822
level | energy (eV) | lifetime (s): pole, product | attempt frequency (Hz)
1 | 0.14926 | 1.6929e-06 1.6902e-06 | 3.4111e+13
2 | 0.26642 | 1.0656e-06 1.0640e-06 | 2.5531e+13
3 | 0.36235 | 7.3100e-07 7.2984e-07 | 2.1892e+13
mesh 0.02, 0.01 nm: Gamma 3.9140e-10, 3.8946e-10 eV
mesh shift of Gamma: -0.496 %
extrapolated mesh Gamma / pole Gamma: 0.999998
flux-over-norm Gamma / pole Gamma: 1.00000000
leaky test (1.0 eV, 0.4 nm): pole 202.28 fs, real time 203.01 fs
flat barrier: pole rate/product 0.998771, predicted 0.998771
Hartree level: 0.17018 eV; linear well, same mesh: 0.14927 eV
Hartree/linear rate: mesh 1.08636, mean-force law 1.08652
Hartree/linear rate with classical attempt frequency: 1.03386
Hartree well attempt frequency: 3.0397e+13 Hz
lifetime ratios, changed case / main case:
in-plane energy kT = 25.85 meV at 300 K: 0.9433
mid-oxide image lowering 0.0998 eV: 0.6933
oxide mass +10 %: 2.2018
oxide thickness +0.1 nm: 2.9826
two-band oxide, gap 9.0 eV, same edge mass (exponent only): 0.0564
lowest-subband share at 300 K: 87.8 %
leakage if all electrons were in it: 0.4732 A/cm2
oxide field / rough breakdown field 10 MV/cm: 0.371
\end{verbatim}
